\section*{Moriya rules and the exchange vector of a kagome bond}

\subsection*{The rules}

Let classical unit spins $\mathbf s_i$, which transform as axial vectors, have the energy
\begin{equation}\label{eq:H}
H=H_0+\sum_{\langle ij\rangle}\bigl[J_{ij}\,\mathbf s_i\cdot\mathbf s_j+\mathbf D_{ij}\cdot(\mathbf s_i\times\mathbf s_j)\bigr].
\end{equation}
Each bond is counted once, $H_0$ is independent of the spins, $J_{ji}=J_{ij}$ and $\mathbf D_{ji}=-\mathbf D_{ij}$. If a space-group operation $g$ with orthogonal matrix $R$ leaves $H$ invariant, then
\begin{equation}\label{eq:law}
\mathbf D_{g(i)g(j)}=Q\,\mathbf D_{ij},\qquad Q=(\det R)\,R .
\end{equation}
For the antisymmetric exchange vector $\mathbf D$ of one bond this gives five rules.
\begin{enumerate}
\item With an inversion centre at the midpoint, $\mathbf D=0$.
\item With a mirror plane perpendicular to the bond through its midpoint, $\mathbf D$ lies in that plane.
\item With a mirror plane containing the bond, $\mathbf D$ is normal to that plane.
\item With a twofold axis perpendicular to the bond through its midpoint, $\mathbf D$ is perpendicular to that axis.
\item With an $n$-fold rotation axis along the bond, $n\ge2$, $\mathbf D$ is parallel to the bond.
\end{enumerate}
An operation combined with time reversal, as in a magnetic group, imposes the same rule as the operation alone.

\subsection*{Model and data}

Take a model kagome layer in the $xy$ plane, described by \eqref{eq:H} with nearest-neighbour bonds. Assume that the layer and its nonmagnetic surroundings have the kagome translations, a threefold axis along $z$ through each triangle centre, and inversion at each site. The sites $k=1,2,3$ of a reference triangle, one from each sublattice, lie at azimuths $\varphi_k=(2k-3)\pi/3$ about its centre. On the bond from 1 to 2 write $J_{12}=J$ and
\begin{equation}\label{eq:D}
\mathbf D_{12}=D_p\,\hat{\mathbf x}+D_l\,\hat{\mathbf y}+D_z\,\hat{\mathbf z},
\end{equation}
where $\hat{\mathbf x}$ points from the centre to the bond midpoint and $\hat{\mathbf y}$ along the bond. Three further symmetries are in question:
\begin{itemize}
\item[(a)] the mirror $y\to-y$, which requires $D_l=0$ by rule 2;
\item[(b)] the twofold axis along $x$, which requires $D_p=0$ by rule 4;
\item[(c)] the mirror $z\to-z$, which requires $D_p=D_l=0$ by rule 3.
\end{itemize}

The data are energies per bond, $\varepsilon_n$, of seven spin states with the periodicity of the lattice, as a calculation with constrained spin directions would yield them. Six are umbrella states,
\begin{equation}\label{eq:umb}
\mathbf s_k=\bigl(\cos\eta\cos(\varphi_k+\psi),\ \cos\eta\sin(\varphi_k+\psi),\ \sin\eta\bigr),
\end{equation}
with $|\eta|\le\pi/2$. The seventh is the planar state of reversed chirality, $\mathbf s_k=(\cos\varphi_k,-\sin\varphi_k,0)$. The values are made for the exercise and rounded. Their errors, rounding included, are taken as independent, with zero mean and standard deviation $\sigma=0.02$~meV. The share $\varepsilon_0$ of $H_0$ per bond is unknown.

\begin{center}
\begin{tabular}{cccc}
\hline
$n$ & $\eta$ & $\psi$ & $\varepsilon_n$ (meV)\\
\hline
1 & $\pi/2$ & $0$ & 30.31\\
2 & $0$ & $0$ & 13.58\\
3 & $\pi/4$ & $\pi$ & 22.69\\
4 & $\pi/4$ & $0$ & 21.23\\
5 & $\pi/4$ & $3\pi/2$ & 21.95\\
6 & $\pi/4$ & $\pi/2$ & 21.93\\
7 & \multicolumn{2}{c}{reversed chirality} & 16.12\\
\hline
\end{tabular}
\end{center}

The problem is to find $J$ and $\mathbf D_{12}$ with their errors and to decide which of (a), (b) and (c) the data allow.

\subsection*{Inferred parameters}

Let a parameter and its estimate share a symbol, and form
\begin{equation}\label{eq:comb}
\begin{gathered}
M=\frac16\sum_{n=1}^{6}\varepsilon_n,\qquad W=\varepsilon_7,\\
A=\frac{\varepsilon_1-\varepsilon_2}{2},\qquad
B_p=\frac{\varepsilon_3-\varepsilon_4}{2},\qquad
B_l=\frac{\varepsilon_5-\varepsilon_6}{2}.
\end{gathered}
\end{equation}
The least-squares estimates are
\begin{equation}\label{eq:est}
J=A+\frac{M-W}{3},\qquad D_z=\frac{M-A-W}{\sqrt3},\qquad D_{p,l}=\frac{2B_{p,l}}{\sqrt3}.
\end{equation}
Their variances and their one nonzero covariance are
\begin{equation}\label{eq:var}
\begin{gathered}
\sigma_J^2=\frac{17}{27}\sigma^2,\qquad \sigma_z^2=\frac59\sigma^2,\qquad \sigma_p^2=\sigma_l^2=\frac23\sigma^2,\\
\operatorname{cov}(J,D_z)=-\frac{\sigma^2}{9\sqrt3}.
\end{gathered}
\end{equation}
For the model layer the table gives
\begin{equation}\label{eq:num}
\begin{aligned}
J&=(10.308\pm 0.016)\ \text{meV},\\
D_z&=(-1.465\pm 0.015)\ \text{meV},\\
D_p&=(0.843\pm 0.016)\ \text{meV},\\
D_l&=(0.012\pm 0.016)\ \text{meV}.
\end{aligned}
\end{equation}
The sum of squared residuals divided by $\sigma^2$ is $\chi^2=1.1$, against an expectation value of 2.

The component $D_p$ lies 52 standard deviations from zero, which excludes (b) and (c). The component $D_l$ lies within one standard deviation of zero. Since the rules are necessary conditions, the data allow the mirror (a) without establishing it.

Imposing (a) sets $D_l=0$ and leaves the other estimates unchanged. For $A>0$ and $B_p>0$, as found here, the umbrella state of lowest energy has, up to time reversal, $\psi=0$ and a canting angle $0<\eta_0<\pi/4$ given by
\begin{equation}\label{eq:cant}
\tan2\eta_0=\frac{B_p}{A}=\frac{2D_p}{J\sqrt{3}-D_z},\qquad
\sigma_\eta=\frac{\sigma}{\sqrt{8(A^2+B_p^2)}},
\end{equation}
where the standard deviation $\sigma_\eta$ is taken to first order in the errors. Thus $\eta_0=(2.49\pm 0.05)^\circ$, and the mean spin along $z$ is $\sin\eta_0=0.0435\pm 0.0008$. This state is invariant under the mirror (a) combined with time reversal.

\subsection*{Proof of the rules}

The operation $g$ turns a configuration into $\mathbf s'_{g(i)}=Q\mathbf s_i$. Because $Q$ is a proper rotation, it preserves scalar products and obeys $Q\mathbf a\times Q\mathbf b=Q(\mathbf a\times\mathbf b)$. The bond from $g(i)$ to $g(j)$ therefore contributes
\begin{equation}
J_{g(i)g(j)}\,\mathbf s_i\cdot\mathbf s_j+\bigl(Q^{\mathsf T}\mathbf D_{g(i)g(j)}\bigr)\cdot(\mathbf s_i\times\mathbf s_j)
\end{equation}
to the transformed energy. Invariance for all configurations requires this to equal the term of \eqref{eq:H} that is bilinear in $\mathbf s_i$ and $\mathbf s_j$. The symmetric parts give $J_{g(i)g(j)}=J_{ij}$, and the antisymmetric parts give \eqref{eq:law}. Time reversal changes the sign of both spins and so leaves each term unchanged.

If $g$ maps the bond onto itself, put $\tau=1$ when it fixes both sites and $\tau=-1$ when it interchanges them. With $\mathbf D_{ji}=-\mathbf D_{ij}$, equation \eqref{eq:law} becomes
\begin{equation}
\mathbf D=\tau\,(\det R)\,R\,\mathbf D .
\end{equation}
Inversion has $\tau=\det R=-1$ and $R\mathbf D=-\mathbf D$, so $\mathbf D=0$. The perpendicular mirror has $\tau=\det R=-1$, so $R\mathbf D=\mathbf D$, which confines $\mathbf D$ to the plane. The mirror containing the bond has $\tau=1$ and $\det R=-1$, so $R\mathbf D=-\mathbf D$, which selects its normal. The perpendicular twofold axis has $\tau=-1$ and $\det R=1$, so $R\mathbf D=-\mathbf D$, which removes the component along the axis. A rotation about the bond has $\tau=\det R=1$, so $R\mathbf D=\mathbf D$, which for $n\ge2$ selects the axis.

\subsection*{Proof of the estimates and their errors}

Inversion at a site interchanges the two triangles that meet there. It preserves each sublattice, since twice a bond vector is a lattice vector, and it has $Q=1$. By \eqref{eq:law} the two triangles thus have equal energies in all seven states. An umbrella state is invariant under the threefold rotation, so its three bonds contribute equally. From \eqref{eq:umb},
\begin{equation}
\begin{gathered}
\mathbf s_1\cdot\mathbf s_2=\tfrac14-\tfrac34\cos2\eta,\\
\mathbf s_1\times\mathbf s_2=\tfrac{\sqrt3}{2}\bigl(-\sin2\eta\cos\psi,\ -\sin2\eta\sin\psi,\ \cos^2\eta\bigr).
\end{gathered}
\end{equation}
With \eqref{eq:D} the energy per bond is
\begin{equation}\label{eq:e}
\varepsilon=M-A\cos2\eta-(B_p\cos\psi+B_l\sin\psi)\sin2\eta .
\end{equation}
In the seventh state each counterclockwise bond has scalar product $-1/2$ and vector product $-(\sqrt3/2)\hat{\mathbf z}$; call its energy per bond $W$. The five coefficients are
\begin{equation}\label{eq:par}
\begin{gathered}
M=\varepsilon_0+\frac{J+\sqrt3D_z}{4},\qquad W=\varepsilon_0-\frac{J+\sqrt3D_z}{2},\\
A=\frac{3}{4}\Bigl(J-\frac{D_z}{\sqrt3}\Bigr),\qquad B_{p,l}=\frac{\sqrt3}{2}D_{p,l}.
\end{gathered}
\end{equation}
The model therefore predicts $\varepsilon_{1,2}=M\pm A$, $\varepsilon_{3,4}=M\pm B_p$, $\varepsilon_{5,6}=M\pm B_l$ and $\varepsilon_7=W$. The five coefficients multiply mutually orthogonal vectors in the space of the data, so least squares determines each separately, by the projections \eqref{eq:comb}. Setting $B_l=0$ consequently changes none of the others. Solving \eqref{eq:par} gives \eqref{eq:est}.

The same orthogonality makes the estimates \eqref{eq:comb} uncorrelated, with variance $\sigma^2/6$ for $M$, $\sigma^2$ for $W$, and $\sigma^2/2$ for each of $A$, $B_p$ and $B_l$. The linear relations \eqref{eq:est} then give
\begin{equation}
\begin{gathered}
\frac{\sigma_J^2}{\sigma^2}=\frac19\Bigl(\frac16+\frac92+1\Bigr),\qquad
\frac{\sigma_z^2}{\sigma^2}=\frac13\Bigl(\frac16+\frac12+1\Bigr),\\
\frac{\sigma_{p,l}^2}{\sigma^2}=\frac43\cdot\frac12,\qquad
\frac{\operatorname{cov}(J,D_z)}{\sigma^2}=\frac{1}{3\sqrt3}\Bigl(\frac16-\frac32+1\Bigr),
\end{gathered}
\end{equation}
which is \eqref{eq:var}. An error common to all seven energies shifts $M$ and $W$ alike and cancels from \eqref{eq:est}. The fit reproduces $\varepsilon_7$ and the three pair differences, leaving
\begin{equation}
\chi^2=\frac{2}{\sigma^2}\sum_{r=1}^{3}\Bigl(\frac{\varepsilon_{2r-1}+\varepsilon_{2r}}{2}-M\Bigr)^2 .
\end{equation}
This is the scatter of three independent values of variance $\sigma^2/2$ about their mean, so its expectation value is 2.

For $B_l=0$, the Cauchy--Schwarz inequality applied to \eqref{eq:e} gives $\varepsilon\ge M-\sqrt{A^2+B_p^2}$. Equality holds at $(\eta,\psi)=(\eta_0,0)$ and at its time reverse $(-\eta_0,\pi)$. Differentiating $\eta_0=\tfrac12\arctan(B_p/A)$ gives
\begin{equation}
\delta\eta_0=\frac{A\,\delta B_p-B_p\,\delta A}{2(A^2+B_p^2)} .
\end{equation}
Uncorrelated errors of variance $\sigma^2/2$ in $A$ and $B_p$ then yield $\sigma_\eta$ in \eqref{eq:cant}, and the error of $\sin\eta_0$ is $\sigma_\eta\cos\eta_0$.

Finally, the mirror (a) interchanges sites 1 and 2, fixes site 3, and has $Q=\operatorname{diag}(-1,1,-1)$. At $\psi=0$, equation \eqref{eq:umb} gives $Q\mathbf s_1=-\mathbf s_2$, $Q\mathbf s_2=-\mathbf s_1$ and $Q\mathbf s_3=-\mathbf s_3$. The mirror thus reverses every spin, and time reversal restores the state.